# Why second-order Brillouin-Wigner correlation energy grows only as √N

Place hydrogen molecules 100 angstrom apart, so far that they do not interact to any accuracy of interest. The correlation energy of $N$ molecules must then be $N$ times that of one. Second-order Brillouin-Wigner theory (BW2), with the diagonal of the Hamiltonian in product configurations as zeroth-order operator, gives the correct value for one molecule in a minimal basis, yet for a hundred molecules it gives 58% of the correct total. Each molecule appears to lose correlation energy because others exist far away.

The loss comes from the total energy shift, which stands in every denominator. For few molecules the energy is still nearly linear in $N$; the square-root law is the large-$N$ limit.

## The model and its second-order energy

In the STO-3G basis each H₂ molecule has one bonding and one antibonding orbital. By inversion and spin symmetry, the Hartree-Fock determinant mixes with one other determinant, that with both electrons in the antibonding orbital. Each molecule is therefore a two-level system,

$$
h=\begin{pmatrix}0&v\\ v&\Delta\end{pmatrix},\qquad \Delta>0,\quad v>0 .
$$

The zero of energy is the Hartree-Fock energy. The sign of $v$ is a phase convention, since the energies depend on $v^2$. An "excited molecule" below means one in the upper configuration, which is a double electron excitation.

For $N$ molecules, let $H_0$ be the diagonal of the full Hamiltonian in product configurations and $V$ the remainder. Product configurations require orbitals localized on each molecule. A diagonal $H_0$ changes when the degenerate orbitals of different molecules are mixed, and the formulas below then no longer apply. The reference $|0\rangle$ has every molecule in its lower configuration, so $H_0|0\rangle=0$ and $\langle0|V|0\rangle=0$. A configuration with $k$ excited molecules has $H_0=k\Delta$, and $V$ changes $k$ by one.

Write the Schrödinger equation as $(E-H_0)\Psi=V\Psi$ and normalize by $\langle0|\Psi\rangle=1$. Projection on $|0\rangle$, and on everything else with $Q=1-|0\rangle\langle0|$, gives

$$
E=\langle0|V|\Psi\rangle,\qquad
\Psi=|0\rangle+\frac{Q}{E-H_0}V\Psi .
$$

Here $E$ is the total correlation energy. Replacing $\Psi$ on the far right by $|0\rangle$ gives the second-order energy. The coupling $V$ leads from $|0\rangle$ to $N$ configurations, each with one excited molecule, so

$$
E=\langle0|V\frac{Q}{E-H_0}V|0\rangle=\frac{Nv^2}{E-\Delta}.
$$

Multiplying by $E-\Delta$ gives $E^2-\Delta E-Nv^2=0$. The root that vanishes with $v$ is the ground-state one:

$$
E_{\rm BW2}=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+Nv^2}.
$$

For $N=1$ this is the lower eigenvalue of $h$, which will be called $e$. The exact energy of the model is $Ne$.

## From linear growth to the square root

Define the crossover size $N_c=\Delta^2/(4v^2)$ and $s=\sqrt{1+N/N_c}$. Taking $\Delta/2$ out of the square root gives $E_{\rm BW2}=-(\Delta/2)(s-1)$. Since $ds/dN=1/(2sN_c)$ and $N/N_c=s^2-1$, the local growth exponent is

$$
\frac{d\ln|E_{\rm BW2}|}{d\ln N}
=\frac{N}{s-1}\,\frac{1}{2sN_c}
=\frac{s^2-1}{2s(s-1)}
=\frac12+\frac1{2s}.
$$

It is near 1 for $N\ll N_c$ and falls towards $1/2$ for $N\gg N_c$. In the latter regime, $\sqrt{\Delta^2/4+Nv^2}=v\sqrt N\sqrt{1+N_c/N}$, and expanding the last root gives

$$
E_{\rm BW2}=-v\sqrt N+\frac{\Delta}{2}-\frac{\Delta^2}{8v\sqrt N}+\cdots .
$$

The power can be read from the self-consistent equation. When $|E|\gg\Delta$, the denominator is essentially $E$ itself, and $E\approx Nv^2/E$ requires $E^2\approx Nv^2$. Adding molecules adds terms to the numerator but also enlarges the denominator of every term.

Configuration interaction (CI) gives the same result. Configurations with one excited molecule do not couple to each other, so their normalized symmetric sum is the one combination that couples to the reference. The coupling is $Nv/\sqrt N=v\sqrt N$, and the problem reduces to

$$
\begin{pmatrix}0&v\sqrt N\\ v\sqrt N&\Delta\end{pmatrix},
$$

whose lower eigenvalue is $E_{\rm BW2}$. In this model BW2 is thus CI limited to at most one excited molecule. It is variational and cannot fall below the exact energy.

## What should have cancelled the total shift

The total shift also appears in the exact equations, where it does no harm. The exact state is a product of one-molecule states. If one excited molecule has amplitude $c$ relative to the reference, two have amplitude $c^2$. For a single molecule, the first row of $h$ gives $e=vc$.

Now take the row of the $N$-molecule Schrödinger equation that belongs to one particular excited molecule. It couples down to the reference and up to $N-1$ configurations in which a second molecule is excited too:

$$
v+\Delta c+(N-1)v\,c^2=Ec .
$$

Move $\Delta c$ to the right and use $vc^2=ec$:

$$
\bigl[E-\Delta-(N-1)e\bigr]c=v .
$$

The term $(N-1)e$ is the correlation energy of the $N-1$ spectators, which continue to correlate while the chosen molecule is excited. Because $E=Ne$, the bracket equals $e-\Delta$, and the other molecules drop out.

BW2 omits the configurations with two excited molecules, and with them the spectator energy, but it keeps all of $E$. In effect, exciting one molecule switches off the correlation of all the others, and the denominator charges that loss to the excitation. The fault is this mismatch between a complete shift and a truncated space.

Changing the denominator alone confirms the cause. With the one-molecule share $E/N$ in place of $E$, the equation becomes $E/N=v^2/(E/N-\Delta)$. This is the one-molecule equation, and its solution is $E=Ne$. With zero in place of $E$, the result is the Rayleigh-Schrödinger energy $-Nv^2/\Delta$, also proportional to $N$.

## Where the error starts, and what fourth order does

For $N\ll N_c$, expand $1/(E-\Delta)=-(1/\Delta)(1+E/\Delta+\cdots)$ and insert $E\approx-Nv^2/\Delta$ on the right:

$$
E_{\rm BW2}=-\frac{Nv^2}{\Delta}+\frac{N^2v^4}{\Delta^3}+\cdots,
\qquad
Ne=-\frac{Nv^2}{\Delta}+\frac{Nv^4}{\Delta^3}+\cdots .
$$

The second series is $N$ times the first taken at $N=1$. BW2 is therefore too high by $N(N-1)v^4/\Delta^3$ at leading order, a quantity that counts pairs of molecules that do not interact.

The third-order term vanishes, because three changes of $k$ by one cannot return to $k=0$. In fourth order, there are $N(N-1)$ ordered ways to excite two molecules and two orders in which to de-excite them:

$$
E=\frac{Nv^2}{E-\Delta}+\frac{2N(N-1)v^4}{(E-\Delta)^2(E-2\Delta)} .
$$

At small $v$, setting $E=0$ in the new term gives $-N(N-1)v^4/\Delta^3$, which removes the leading error. For five molecules, in units of $v^4/\Delta^3$, the denominator shift contributes $+25$ and the doubly excited configurations $-20$. The sum is the correct $+5$.

The cure does not last to large $N$. Put $E=-x$ with $x\gg\Delta$ and replace $N-1$ by $N$. Then $x=Nv^2/x+2N^2v^4/x^3$. With $y=x^2/(Nv^2)$ this reads $y^2=y+2$, whose positive root is $y=2$. Hence $E\to-v\sqrt{2N}$: the prefactor improves by $\sqrt2$, but the power remains $1/2$.

## How large the effect is for H₂

At a bond length of 0.74 angstrom, the molecular integrals give $\Delta=42.977$ eV and $v=4.931$ eV. The exact energy of one molecule in this basis is $e=-0.5585$ eV ($-0.02052$ hartree). The crossover size is $N_c=42.977^2/(4\times4.931^2)\approx19$.

For 100 molecules, $\Delta^2/4=461.8$ eV² and $Nv^2=2431.5$ eV², so

$$
E_{\rm BW2}=21.49-\sqrt{461.8+2431.5}=-32.30\ \text{eV},
$$

against an exact $-55.85$ eV. The denominator has grown in magnitude from $43.54$ eV for one molecule to $42.98+32.30=75.28$ eV. Each molecule accordingly contributes $24.315/75.28=0.323$ eV of binding instead of $0.5585$ eV.

| $N$ | exact (eV) | BW2 (eV) | BW2/exact | exponent |
|---:|---:|---:|---:|---:|
| 2 | −1.117 | −1.103 | 98.8% | 0.976 |
| 10 | −5.585 | −5.061 | 90.6% | 0.905 |
| 100 | −55.85 | −32.30 | 57.8% | 0.700 |
| 1000 | −558.5 | −135.9 | 24.3% | 0.568 |
| 10000 | −5585 | −472.1 | 8.5% | 0.522 |

The approach to the square root is slow. At $N=1000$, $-v\sqrt N$ alone gives $-155.9$ eV; adding $\Delta/2$ gives $-134.4$ eV, close to the full $-135.9$ eV. Fourth order raises the recovered part at $N=100$ to $41.59/55.85=74\%$, but at $N=1000$ it reaches just $187.2/558.5=34\%$.

The size at which BW2 recovers half the energy follows from setting $E=Ne/2$ in its quadratic and using $v^2=e^2-\Delta e$. After division by $N$,

$$
\frac{Ne^2}{4}-\frac{\Delta e}{2}=e^2-\Delta e
\quad\Longrightarrow\quad
N=4+\frac{2\Delta}{|e|}\approx158 .
$$

The numerical check compares the formula with ordinary CI with single and double excitations (CISD) for one to four molecules. They agree within $10^{-6}$ hartree. "Exact" here refers to the STO-3G basis, which recovers only about half of the true correlation energy of H₂. The percentages belong to this model and to this choice of $H_0$. In the cc-pVTZ basis the recovered part at $N=100$ is about 56% for BW2 and 55% for CISD, measured against full CI in that basis. There the two methods no longer coincide, and BW2 is neither exact nor variational for one molecule: it gives $-1.100$ eV against $-1.071$ eV from full CI.

## What to do about it

**Test additivity.** Compute two distant fragments together and separately. For two H₂ molecules, BW2 gives $-1.103$ eV together and $-1.117$ eV separately, a false repulsion of 0.014 eV at 100 angstrom in STO-3G (0.036 eV in cc-pVTZ). Taking the distant pair, instead of the separate molecules, as the zero of an interaction curve removes this offset at large distance. It does not restore the lost correlation energy, nor does it make systems of different size comparable.

**Use a fixed denominator when the gap is large.** With the diagonal $H_0$ in localized orbitals, Rayleigh-Schrödinger second order gives $-0.5658$ eV per molecule at every $N$, too large in magnitude by 1.3% of the exact model value. Both the value and the additivity depend on that choice. With sum and difference combinations of the orbitals of two molecules, the same recipe gives $-0.439$ eV per molecule. Møller-Plesset second order, whose denominators are orbital energy differences, is additive but gives $-0.3575$ eV, 64% of the exact value. The price appears when $\Delta$ becomes small, as for a stretched bond: $-v^2/\Delta$ diverges, whereas the one-molecule Brillouin-Wigner energy tends to the correct $-v$. The self-consistent shift is useful for near-degeneracy within one fragment and harmful when it includes the energy of other fragments.

**Give each excitation its own shift.** Dividing $E$ by $N$ restores additivity for identical systems: it gives $N$ times the one-molecule BW2 energy, which is exact in the two-level model. For unequal ones, the row equation above becomes $[E-\Delta_i-\sum_{j\ne i}e_j]c_i=v_i$, so the correct shift is the local $e_i$, not the average. In a real molecule the fragments are not given in advance. Coupled-cluster theory avoids having to name them, because it builds the amplitudes of simultaneous excitations from products of simpler ones. In the present model that is the relation $c^2$ for two excited molecules, and it is what cancels the spectator energy.

## Calculated quantities

```
H2, STO-3G, bond length        0.74 angstrom
distance between molecules     100 angstrom
gap                            42.9770 eV
coupling v                     4.9310 eV
v/gap                          0.1147
crossover size Nc              18.99 molecules
exact energy of one molecule   -0.55850 eV
the same in hartree            -0.020525 hartree
RS second order, one molecule  -0.56576 eV
half recovered at N            157.9 molecules
CISD from molecular program against BW2 formula, eV
N=1  CISD -0.55850  BW2 -0.55850  exact -0.55850
N=2  CISD -1.10320  BW2 -1.10320  exact -1.11700
N=3  CISD -1.63507  BW2 -1.63507  exact -1.67550
N=4  CISD -2.15498  BW2 -2.15498  exact -2.23400
five molecules, exact state, eV
total shift E                  -2.79250 eV
shift from four spectators     -2.23400 eV
E - gap                        -45.76955 eV
effective denominator          -43.53555 eV
five molecules, fourth power of v, in units v^4/gap^3
two excited molecules          -20.000
from E in the denominator      25.000
sum                            5.000
energies in eV; last columns: BW2/exact in %, BW2 exponent
    N       exact       BW2       BW4  BW2 per mol.     %   exponent
    1     -0.5585   -0.5585   -0.5585    -0.55850  100.00    0.987
    2     -1.1170   -1.1032   -1.1168    -0.55160   98.76    0.976
    5     -2.7925   -2.6637   -2.7840    -0.53274   95.39    0.945
   10     -5.5850   -5.0615   -5.5096    -0.50615   90.63    0.905
   20    -11.1700   -9.3019  -10.6784    -0.46509   83.28    0.849
   50    -27.9250  -19.4686  -24.0164    -0.38937   69.72    0.762
  100    -55.8501  -32.3001  -41.5873    -0.32300   57.83    0.700
  200   -111.7002  -51.4819  -68.3195    -0.25741   46.09    0.647
 1000   -558.5008 -135.9167 -187.2223    -0.13592   24.34    0.568
10000  -5585.0083 -472.0783 -662.3379    -0.04721    8.45    0.522
N=1000: -v sqrt(N) = -155.9315 eV, with +gap/2 = -134.4430 eV
N=10000: -v sqrt(N) = -493.0988 eV, with +gap/2 = -471.6103 eV
```
